# Normal Strain of a Biaxially Strained Cubic (001) Epitaxial Film: verification in Python

```python
"""
Result under test: a coherent cubic (001) film with equal in-plane strains
e_par and a traction-free top has normal strain e_perp = -2*C12/C11*e_par.
C11, C12, C44: cubic elastic constants (GPa). Strains are measured from the
film's relaxed lattice; tension is positive. a_s and a_f are the relaxed
substrate and film lattice parameters, a_perp the film's normal parameter.
Independent roads: a general anisotropic traction solve, relaxation of an
atomistic lattice, and finite elements for a film strip with free edges.
Material inputs are rough typical values for SiGe (about 20% Ge) on Si.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])


def tensor_from_voigt(matrix):
    return matrix[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def cubic_matrix(c11, c12, c44):
    matrix = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    matrix[:3, :3] += c12
    return matrix


def free_surface_strain(stiffness, normal, in_plane):
    """Add the strain sym(v n) that removes all traction on the surface."""
    acoustic = np.einsum('ijkl,j,l->ik', stiffness, normal, normal)
    traction = np.einsum('ijkl,kl,j->i', stiffness, in_plane, normal)
    v = np.linalg.solve(acoustic, -traction)
    return in_plane + 0.5 * (np.outer(v, normal) + np.outer(normal, v))


def biaxial_ratio(stiffness, normal):
    normal = np.array(normal, float)
    normal /= np.linalg.norm(normal)
    in_plane = np.eye(3) - np.outer(normal, normal)
    strain = free_surface_strain(stiffness, normal, in_plane)
    return normal @ strain @ normal


# --- Cubic symmetry imposed on a random, stable stiffness tensor ---
rng = np.random.default_rng(4)
random_root = rng.normal(size=(6, 6))
raw = tensor_from_voigt(random_root @ random_root.T + np.eye(6))
rotations = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([-1, 1], repeat=3):
        rotation = np.eye(3)[list(order)] * np.array(signs)[:, None]
        if np.linalg.det(rotation) > 0:
            rotations.append(rotation)
assert len(rotations) == 24
averaged = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', r, r, r, r, raw)
               for r in rotations) / 24
r11, r12, r44 = (averaged[0, 0, 0, 0], averaged[0, 0, 1, 1],
                 averaged[0, 1, 0, 1])
assert np.allclose(averaged, tensor_from_voigt(cubic_matrix(r11, r12, r44)),
                   atol=1e-11)
unequal = np.array([[0.7, 0.2, 0], [0.2, -0.3, 0], [0, 0, 0]])
solved = free_surface_strain(averaged, np.array([0., 0., 1.]), unequal)
assert np.isclose(solved[2, 2], -r12 / r11 * np.trace(unequal), atol=1e-11)
assert np.allclose(solved[2, :2], 0, atol=1e-11)

# --- Diamond lattice: anharmonic bonds and bond-angle forces ---
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1],
                  [-1, -1, 1]]) / np.sqrt(3)


def lattice_energy(e1, e2, e3, shift=(0, 0, 0)):
    bonds = BONDS * (1 + np.array([e1, e2, e3])) + np.array(shift)
    lengths = np.linalg.norm(bonds, axis=1)
    energy = np.sum((1 - np.exp(-2 * (lengths - 1)))**2)
    for i, j in itertools.combinations(range(4), 2):
        cosine = bonds[i] @ bonds[j] / (lengths[i] * lengths[j])
        energy += 2 * 0.3 * (cosine + 1 / 3)**2
    return energy


step = 1e-3
lattice_c11 = (lattice_energy(step, 0, 0) + lattice_energy(-step, 0, 0)
               - 2 * lattice_energy(0, 0, 0)) / step**2
lattice_c12 = sum(s * t * lattice_energy(s * step, t * step, 0)
                  for s in (-1, 1) for t in (-1, 1)) / (4 * step**2)


def relaxed_normal_strain(e):
    d = 1e-4
    return brentq(lambda n: (lattice_energy(e, e, n + d)
                             - lattice_energy(e, e, n - d)) / (2 * d),
                  -0.02, 0.02, xtol=1e-14)


lattice_ratio = (relaxed_normal_strain(step)
                 - relaxed_normal_strain(-step)) / (2 * step)
lattice_prediction = -2 * lattice_c12 / lattice_c11
# Finite strain steps leave relative errors of order step squared.
assert abs(lattice_ratio / lattice_prediction - 1) < 2e-4
for axis in np.eye(3):
    force = (lattice_energy(.01, .01, -.008, 1e-4 * axis)
             - lattice_energy(.01, .01, -.008, -1e-4 * axis)) / 2e-4
    assert abs(force) < 1e-10  # no internal sublattice displacement

# --- Worked film, rough typical inputs ---
a_s, mismatch = 0.543, 0.008
c11, c12, c44 = 160.0, 60.0, 80.0
film_nm, wafer_mm = 10.0, 0.7
a_f = a_s * (1 + mismatch)
e_par = (a_s - a_f) / a_f
k = 2 * c12 / c11
e_perp = -k * e_par
a_perp = a_f * (1 + e_perp)
modulus = c11 + c12 - 2 * c12**2 / c11
stress = modulus * e_par
volume_change = 2 * e_par * (1 - c12 / c11)
film_tensor = tensor_from_voigt(cubic_matrix(c11, c12, c44))
film_strain = free_surface_strain(film_tensor, np.array([0., 0., 1.]),
                                  np.diag([e_par, e_par, 0]))
film_stress = np.einsum('ijkl,kl->ij', film_tensor, film_strain)
assert np.isclose(film_strain[2, 2], e_perp, rtol=1e-11)
assert np.isclose(film_stress[0, 0], stress, rtol=1e-11)
assert np.isclose(np.trace(film_strain), volume_change, rtol=1e-11)
false_mismatch = a_perp / a_s - 1
a_recovered = (a_perp + k * a_s) / (1 + k)
assert np.isclose(a_recovered, a_f, rtol=1e-12)
compliance = np.linalg.inv(cubic_matrix(c11, c12, c44))
poisson = -compliance[0, 1] / compliance[0, 0]
assert np.isclose(k, 2 * poisson / (1 - poisson), rtol=1e-12)
ratio_111 = biaxial_ratio(film_tensor, [1, 1, 1])
formula_111 = -2 * (c11 + 2*c12 - 2*c44) / (c11 + 2*c12 + 4*c44)
assert np.isclose(ratio_111, formula_111, rtol=1e-11)
assert abs(ratio_111 + k) > 0.1


# --- Finite elements: long strip, free sides and top, rigid base ---
def strip_normal_strain(half_width, nz):
    nx, d = half_width * nz, 1 / nz
    elasticity = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, c44]])
    prestress = np.array([c12 * e_par, c12 * e_par, 0])
    element_k, element_f = np.zeros((8, 8)), np.zeros(8)
    gauss = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for s, t in itertools.product(gauss, repeat=2):
        dx = np.array([-(1 - t), 1 - t, t, -t]) / d
        dz = np.array([-(1 - s), -s, s, 1 - s]) / d
        b = np.zeros((3, 8))
        b[0, 0::2], b[1, 1::2] = dx, dz
        b[2, 0::2], b[2, 1::2] = dz, dx
        element_k += b.T @ elasticity @ b * d**2 / 4
        element_f -= b.T @ prestress * d**2 / 4
    i, j = np.meshgrid(np.arange(nx), np.arange(nz), indexing='ij')
    first = (i * (nz + 1) + j).ravel()
    nodes = np.stack([first, first + nz + 1, first + nz + 2, first + 1], 1)
    dofs = np.stack([2 * nodes, 2 * nodes + 1], 2).reshape(-1, 8)
    size = 2 * (nx + 1) * (nz + 1)
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    matrix = coo_matrix((np.tile(element_k.ravel(), len(dofs)),
                         (rows, cols)), shape=(size, size)).tocsr()
    load = np.zeros(size)
    np.add.at(load, dofs.ravel(), np.tile(element_f, len(dofs)))
    base = np.arange(nx + 1) * (nz + 1)
    u = np.zeros(size)
    u[2 * base] = e_par * np.arange(nx + 1) * d
    fixed = np.unique(np.concatenate([2 * base, 2 * base + 1,
                                      2 * np.arange(nz + 1)]))
    free = np.setdiff1d(np.arange(size), fixed)
    rhs = load[free] - matrix[free][:, fixed] @ u[fixed]
    u[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    edge_distance = half_width - np.arange(nx + 1) * d
    return edge_distance, u[2 * (base + nz) + 1]


edge_distance, column_strain = strip_normal_strain(15, 8)
assert abs(column_strain[0] / e_perp - 1) < 1e-4
disturbed = np.abs(column_strain / e_perp - 1) > 0.01
assert disturbed.any()
edge_reach = edge_distance[disturbed].max()
assert edge_reach < 10

# --- Finite strain: rough third-order constants of silicon, GPa ---
c111, c112, c123 = -800.0, -450.0, -60.0


def nonlinear_normal_strain(e):
    g = e + e**2 / 2

    def normal_stress(n):
        return (c11*n + 2*c12*g + c111*n**2/2
                + c112*(g**2 + 2*g*n) + c123*g**2)
    n = brentq(normal_stress, -0.05, 0.05, xtol=1e-15)
    return np.sqrt(1 + 2 * n) - 1


assert abs(nonlinear_normal_strain(1e-6) / (-k * 1e-6) - 1) < 1e-4
nonlinear = nonlinear_normal_strain(e_par)
nonlinear_change = nonlinear / e_perp - 1
assert abs(nonlinear_change) < 0.02

# --- Wafer stretching and bending: balance of force and moment ---
s11, s12 = 170.0, 64.0
wafer_modulus = s11 + s12 - 2 * s12**2 / s11
t = film_nm * 1e-9 / (wafer_mm * 1e-3)
film_integrals = [t, ((.5 + t)**2 - .25) / 2, ((.5 + t)**3 - .125) / 3]
p0, p1, p2 = modulus * np.array(film_integrals)
balance = np.array([[wafer_modulus + p0, p1],
                    [p1, wafer_modulus / 12 + p2]])
stretch, bend = np.linalg.solve(balance, -e_par * np.array([p0, p1]))
wafer_relief = -(stretch + bend * (0.5 + t / 2)) / e_par
assert np.isclose(wafer_relief, 4 * t * modulus / wafer_modulus, rtol=1e-3)

# --- Other neglected effects and the coherence limit ---
c12_error = 2.0
constant_change = c12_error / c12
expansion_difference, warming = 0.6e-6, 100.0
thermal_misfit = expansion_difference * warming
thermal_change = thermal_misfit / abs(e_par)
miscut_deg = 0.5
angle = np.deg2rad(miscut_deg)
tilted = [np.sin(angle) / np.sqrt(2), np.sin(angle) / np.sqrt(2),
          np.cos(angle)]
miscut_change = biaxial_ratio(film_tensor, tilted) / (-k) - 1
assert abs(miscut_change) < 0.01
pressure_strain = -constants.atm / (c11 * 1e9)
burgers = a_s / np.sqrt(2)


def dislocation_force(h):
    """Misfit force minus line tension, 60-degree dislocation, common scale."""
    drive = 2 * (1 + poisson) * h * abs(e_par) * 0.5
    line = burgers * (1 - poisson / 4) / (4*np.pi) * (np.log(h/burgers) + 1)
    return drive - line


critical_nm = brentq(dislocation_force, burgers, 1000)
assert film_nm < critical_nm


def show(label, value, unit='', form='.4f'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("Substrate lattice parameter", a_s, "nm")
show("Relaxed lattice mismatch", 100 * mismatch, "%", '.2f')
show("Film C11", c11, "GPa", '.0f')
show("Film C12", c12, "GPa", '.0f')
show("Film C44", c44, "GPa", '.0f')
show("Film thickness", film_nm, "nm", '.1f')
show("Wafer thickness", wafer_mm, "mm", '.1f')
print("RESULTS")
show("Relaxed film lattice parameter", a_f, "nm", '.5f')
show("In-plane strain", 100 * e_par, "%")
show("Ratio 2*C12/C11", k)
show("Out-of-plane strain", 100 * e_perp, "%")
show("Normal lattice parameter", a_perp, "nm", '.5f')
show("Biaxial modulus", modulus, "GPa", '.1f')
show("In-plane stress", stress, "GPa", '.3f')
show("Relative volume change, first order", 100 * volume_change, "%")
show("False mismatch from normal spacing", 100 * false_mismatch, "%")
show("Relaxed parameter recovered", a_recovered, "nm", '.5f')
show("Poisson ratio along cube axes", poisson)
show("Normal/in-plane strain ratio, (111) film", ratio_111)
print("INDEPENDENT TESTS")
show("Lattice model, relaxed strain ratio", lattice_ratio, '', '.6f')
show("Lattice model, -2*C12/C11", lattice_prediction, '', '.6f')
show("Strip centre normal strain (rigid base)", 100 * column_strain[0], "%")
show("Edge reach (1% change, rigid base, coarse mesh)", edge_reach * film_nm, "nm", '.1f')
print("NEGLECTED EFFECTS (relative change of normal strain unless named)")
show("Assumed C12 uncertainty", c12_error, "GPa", '.0f')
show("Effect of C12 uncertainty", 100 * constant_change, "%", '.2f')
show("Rough third-order C111", c111, "GPa", '.0f')
show("Rough third-order C112", c112, "GPa", '.0f')
show("Rough third-order C123", c123, "GPa", '.0f')
show("Finite-strain normal strain", 100 * nonlinear, "%")
show("Finite-strain effect", 100 * nonlinear_change, "%", '.3f')
show("Rough expansion difference", expansion_difference, "1/K", '.1e')
show("Warming from 300 K", warming, "K", '.0f')
show("Thermal effect", 100 * thermal_change, "%", '.2f')
show("Rough wafer C11", s11, "GPa", '.0f')
show("Rough wafer C12", s12, "GPa", '.0f')
show("Strain relief by wafer", 100 * wafer_relief, "%", '.4f')
show("Assumed miscut", miscut_deg, "degree", '.1f')
show("Miscut effect", 100 * miscut_change, "%", '.4f')
show("Normal strain from air pressure", 100 * pressure_strain, "%", '.1e')
show("Critical thickness, line-tension estimate", critical_nm, "nm", '.1f')
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values)
Substrate lattice parameter: 0.5430 nm
Relaxed lattice mismatch: 0.80 %
Film C11: 160 GPa
Film C12: 60 GPa
Film C44: 80 GPa
Film thickness: 10.0 nm
Wafer thickness: 0.7 mm
RESULTS
Relaxed film lattice parameter: 0.54734 nm
In-plane strain: -0.7937 %
Ratio 2*C12/C11: 0.7500
Out-of-plane strain: 0.5952 %
Normal lattice parameter: 0.55060 nm
Biaxial modulus: 175.0 GPa
In-plane stress: -1.389 GPa
Relative volume change, first order: -0.9921 %
False mismatch from normal spacing: 1.4000 %
Relaxed parameter recovered: 0.54734 nm
Poisson ratio along cube axes: 0.2727
Normal/in-plane strain ratio, (111) film: -0.4000
INDEPENDENT TESTS
Lattice model, relaxed strain ratio: -0.666667
Lattice model, -2*C12/C11: -0.666668
Strip centre normal strain (rigid base): 0.5952 %
Edge reach (1% change, rigid base, coarse mesh): 17.5 nm
NEGLECTED EFFECTS (relative change of normal strain unless named)
Assumed C12 uncertainty: 2 GPa
Effect of C12 uncertainty: 3.33 %
Rough third-order C111: -800 GPa
Rough third-order C112: -450 GPa
Rough third-order C123: -60 GPa
Finite-strain normal strain: 0.5934 %
Finite-strain effect: -0.305 %
Rough expansion difference: 6.0e-07 1/K
Warming from 300 K: 100 K
Thermal effect: 0.76 %
Rough wafer C11: 170 GPa
Rough wafer C12: 64 GPa
Strain relief by wafer: 0.0054 %
Assumed miscut: 0.5 degree
Miscut effect: -0.0083 %
Normal strain from air pressure: -6.3e-05 %
Critical thickness, line-tension estimate: 12.7 nm
ALL CHECKS PASSED
```
